# Moriya superexchange from spin-orbit hopping: antisymmetric and symmetric anisotropic exchange: verification in Python

```python
"""
Anisotropic superexchange between two half-filled Kramers doublets.
Result under test: the transfer matrix T = t + i C.sigma and repulsion U give
  H = J S1.S2 + D.(S1 x S2) + Gamma (n.S1)(n.S2) - (t^2+C^2)/U,  n = C/|C|,
  J = 4(t^2-C^2)/U,  D = 8 t C/U,  Gamma = 8 C^2/U.
C and the g tensor follow from spin-orbit coupling zeta l.s acting on real
p-like orbitals split by a crystal field (excitation energies delta).
The reference is a two-electron diagonalization with all orbitals kept.
Energies are in eV; the free-spin g factor is set to 2.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import minimize_scalar
from scipy.spatial.transform import Rotation

K_B = physical_constants["Boltzmann constant in eV/K"][0]
I2 = np.eye(2)
SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
EPS = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    EPS[i, j, k], EPS[i, k, j] = 1.0, -1.0
L_ORB = -1j * EPS                       # l_k in the basis p_x, p_y, p_z
S1 = [np.kron(s, I2) / 2 for s in SIGMA]
S2 = [np.kron(I2, s) / 2 for s in SIGMA]


def coupling_formula(t, c, u):
    """Matrix K in H = sum K_ab S1_a S2_b, from the derived formula."""
    dm = np.einsum("k,kab->ab", 8 * t * c / u, EPS)
    return 4 * (t**2 - c @ c) / u * np.eye(3) + dm + 8 * np.outer(c, c) / u


def spin_matrix(k):
    return sum(k[a, b] * S1[a] @ S2[b] for a in range(3) for b in range(3))


def coupling_from_matrix(h):
    return np.array([[4 * np.trace(h @ S1[a] @ S2[b]).real
                      for b in range(3)] for a in range(3)])


def split_coupling(k):
    """J, vector D and axial symmetric anisotropy Gamma from K."""
    d = 0.5 * np.einsum("kab,ab->k", EPS, k)
    e = np.linalg.eigvalsh((k + k.T) / 2)
    j = (e[0] + e[1]) / 2
    return j, d, e[2] - j


def antisymmetric_basis(n):
    cols = []
    for p in range(n):
        for q in range(p + 1, n):
            v = np.zeros((n, n))
            v[p, q], v[q, p] = 1 / np.sqrt(2), -1 / np.sqrt(2)
            cols.append(v.ravel())
    return np.array(cols).T


def two_electron(h, u):
    """Two-electron Hamiltonian; the first half of the states is site 1."""
    n = len(h)
    a = antisymmetric_basis(n)
    site = np.arange(n) // (n // 2)
    same = (site[:, None] == site[None, :]).astype(float).ravel()
    one = np.eye(n)
    full = np.kron(h, one) + np.kron(one, h) + u * np.diag(same)
    return a.T @ full @ a


def product_states(w1, w2):
    """States c1+ c2+ |vacuum> for the doublets w1 and w2."""
    z1, z2 = np.zeros_like(w1), np.zeros_like(w2)
    pair = np.kron(np.vstack([w1, z1]), np.vstack([z2, w2]))
    return np.sqrt(2) * antisymmetric_basis(2 * len(w1)).T @ pair


def site_hamiltonian(frame, delta, zeta):
    field = frame @ np.diag([0.0, *delta]) @ frame.T
    so = sum(np.kron(L_ORB[k], SIGMA[k]) / 2 for k in range(3))
    return np.kron(field, I2) + zeta * so


def dressed_doublet(frame, delta, zeta):
    """Lowest doublet in the frame closest to the bare spin states."""
    vec = np.linalg.eigh(site_hamiltonian(frame, delta, zeta))[1][:, :2]
    bare = np.kron(frame[:, :1], I2)
    x, _, y = np.linalg.svd(vec @ vec.conj().T @ bare, full_matrices=False)
    return x @ y


def dressed_transfer(f1, f2, v, delta, zeta):
    w1 = dressed_doublet(f1, delta, zeta)
    w2 = dressed_doublet(f2, delta, zeta)
    m = w1.conj().T @ np.kron(v, I2) @ w2
    t = np.trace(m) / 2
    c = np.array([np.trace(m @ s) / 2j for s in SIGMA])
    assert abs(t.imag) < 1e-12 and np.max(np.abs(c.imag)) < 1e-12
    return t.real, c.real


def first_order_c(f1, f2, v, delta, zeta):
    hop = f1.T @ v @ f2
    c = np.zeros(3)
    for m in (1, 2):
        a1 = np.cross(f1[:, 0], f1[:, m])
        a2 = np.cross(f2[:, 0], f2[:, m])
        c += zeta / 2 * (a1 * hop[m, 0] - a2 * hop[0, m]) / delta[m - 1]
    return c


def g_numeric(frame, delta, zeta):
    w = dressed_doublet(frame, delta, zeta)
    g = np.zeros((3, 3))
    for a in range(3):
        moment = np.kron(L_ORB[a], I2) + np.kron(np.eye(3), SIGMA[a])
        eff = w.conj().T @ moment @ w
        g[a] = [np.trace(eff @ s).real for s in SIGMA]
    return g


def g_first_order(frame, delta, zeta):
    g = 2 * np.eye(3)
    for m in (1, 2):
        a = np.cross(frame[:, 0], frame[:, m])
        g -= 2 * zeta * np.outer(a, a) / delta[m - 1]
    return g


def full_model(f1, f2, v, delta, zeta, u):
    """Coupling matrix and four lowest levels with all orbitals kept."""
    vv = np.kron(v, I2)
    h = np.block([[site_hamiltonian(f1, delta, zeta), vv],
                  [vv.conj().T, site_hamiltonian(f2, delta, zeta)]])
    e, q = np.linalg.eigh(two_electron(h, u))
    b = product_states(dressed_doublet(f1, delta, zeta),
                       dressed_doublet(f2, delta, zeta))
    x, _, y = np.linalg.svd(b.conj().T @ q[:, :4])
    rot = x @ y
    eff = rot @ np.diag(e[:4] - e[:4].mean()) @ rot.conj().T
    return coupling_from_matrix(eff), e[:4]


def planar_frame(angle):
    co, si = np.cos(angle), np.sin(angle)
    return np.array([[co, -si, 0], [si, co, 0], [0, 0, 1.0]])


# Spin Hamiltonian against the explicit second-order matrix product
t0, c0, u0 = 0.21, np.array([0.05, -0.08, 0.03]), 5.0
T0 = t0 * I2 + 1j * np.einsum("k,kab->ab", c0, SIGMA)
Z2 = np.zeros((2, 2))
h_one = np.block([[Z2, T0], [T0.conj().T, Z2]])
hop_pair = two_electron(h_one, 0.0)
model = product_states(I2.astype(complex), I2.astype(complex))
second = -model.conj().T @ hop_pair @ hop_pair @ model / u0
norm2 = t0**2 + c0 @ c0
derived = spin_matrix(coupling_formula(t0, c0, u0)) - norm2 / u0 * np.eye(4)
assert np.max(np.abs(second - derived)) < 1e-13

# Single-orbital dimer: the triplet remains degenerate at every U
levels = np.linalg.eigvalsh(two_electron(h_one, u0))
assert np.ptp(levels[1:4]) < 1e-12
assert abs(levels[0] - (u0 - np.sqrt(u0**2 + 16 * norm2)) / 2) < 1e-12

# General low-symmetry geometry with all orbitals
delta = np.array([1.0, 1.5])
U, zeta = 6.0, 0.1
fa = Rotation.from_euler("xyz", [0.3, -0.4, 0.5]).as_matrix()
fb = Rotation.from_euler("xyz", [-0.2, 0.6, -0.3]).as_matrix()
v_gen = np.array([[0.25, 0.06, -0.03], [-0.04, -0.05, 0.07],
                  [0.05, 0.02, -0.08]])
gen_err = []
for scale in (0.2, 0.1):
    tg, cg = dressed_transfer(fa, fb, scale * v_gen, delta, zeta)
    kf = coupling_formula(tg, cg, U)
    kn, _ = full_model(fa, fb, scale * v_gen, delta, zeta, U)
    gen_err.append(np.max(np.abs(kn - kf)) / np.max(np.abs(kf)))
assert gen_err[0] < 0.01 and gen_err[1] < 0.3 * gen_err[0]

# First-order C and g: the error must fall as zeta squared
c_err, g_err = [], []
for z in (0.02, 0.01):
    c_num = dressed_transfer(fa, fb, v_gen, delta, z)[1]
    c_err.append(np.linalg.norm(c_num - first_order_c(fa, fb, v_gen, delta, z)))
    g_err.append(np.linalg.norm(g_numeric(fa, delta, z)
                                - g_first_order(fa, delta, z)))
assert c_err[1] < 0.3 * c_err[0] and g_err[1] < 0.3 * g_err[0]

# Inversion centre: equal frames and symmetric hopping
v_sym = (v_gen + v_gen.T) / 2
c_inv = dressed_transfer(fa, fa, v_sym, delta, zeta)[1]
k_inv, _ = full_model(fa, fa, v_sym, delta, zeta, U)
assert np.linalg.norm(c_inv) < 1e-12
assert np.linalg.norm(split_coupling(k_inv)[1]) < 1e-11

# Worked example: bond along x, local axes turned by -phi and +phi about z
v_sigma, v_pi, phi = 0.25, -0.05, np.radians(30)
V = np.diag([v_sigma, v_pi, v_pi])
F1, F2 = planar_frame(-phi), planar_frame(phi)
hop = F1.T @ V @ F2
t_bare = hop[0, 0]
c_first = first_order_c(F1, F2, V, delta, zeta)
t_dr, c_dr = dressed_transfer(F1, F2, V, delta, zeta)
g_zz1 = g_first_order(F1, delta, zeta)[2, 2]
g_zz = g_numeric(F1, delta, zeta)[2, 2]
J1, D1, G1 = split_coupling(coupling_formula(t_bare, c_first, U))
k_dr = coupling_formula(t_dr, c_dr, U)
J2, D2, G2 = split_coupling(k_dr)
k_full, e_full = full_model(F1, F2, V, delta, zeta, U)
J3, D3, G3 = split_coupling(k_full)
assert abs(J3 / J2 - 1) < 0.03 and abs(D3[2] / D2[2] - 1) < 0.03
assert abs(G3 / G2 - 1) < 0.2
assert np.linalg.norm(c_dr[:2]) < 1e-12
# One-level estimate of D/J from the g shift (here |a| = 1)
estimate = abs(g_zz1 - 2) / 2 * abs(hop[1, 0] - hop[0, 1]) / abs(t_bare)
assert abs(D3[2] / J3 / estimate - 1) < 0.15

# Powers of the spin-orbit coupling in the full model
parts = [split_coupling(full_model(F1, F2, V, delta, z, U)[0])
         for z in (0.04, 0.02)]
power_d = np.log2(parts[0][1][2] / parts[1][1][2])
power_g = np.log2(parts[0][2] / parts[1][2])
assert abs(power_d - 1) < 0.06 and abs(power_g - 2) < 0.12

# False triplet splitting when the symmetric anisotropy is dropped
k_cut = J2 * np.eye(3) + np.einsum("k,kab->ab", D2, EPS)
e_cut = np.linalg.eigvalsh(spin_matrix(k_cut))
false_split = e_cut[3] - e_cut[1]
assert abs(false_split - 4 * c_dr @ c_dr / U) < 1e-12
e_spin = np.linalg.eigvalsh(spin_matrix(k_dr))
assert np.ptp(e_spin[1:]) < 1e-12
true_split = e_full[3] - e_full[1]
e_half = full_model(F1, F2, V / 2, delta, zeta, U)[1]
ratio_full = true_split / false_split
ratio_half = (e_half[3] - e_half[1]) / (false_split / 4)
assert ratio_full < 0.3 and ratio_half < 0.3 * ratio_full + 1e-6

# Classical canting for spins perpendicular to C
best = minimize_scalar(
    lambda x: (k_dr[0, 0] * np.cos(x) + k_dr[0, 1] * np.sin(x)) / J2,
    bounds=(np.pi / 2, 3 * np.pi / 2), method="bounded",
    options={"xatol": 1e-10})
canting = abs(best.x - np.pi)
assert abs(canting - np.arctan(np.linalg.norm(D2) / J2)) < 1e-5
assert abs(canting - 2 * np.arctan(np.linalg.norm(c_dr) / t_dr)) < 1e-5

print("INPUTS")
print(f"sigma hopping = {v_sigma:.3f} eV")
print(f"pi hopping = {v_pi:.3f} eV")
print(f"tilt phi = {np.degrees(phi):.1f} degrees")
print(f"repulsion U = {U:.2f} eV")
print(f"spin-orbit zeta = {zeta:.3f} eV")
print(f"excitation energies = {delta[0]:.2f}, {delta[1]:.2f} eV")
print("TRANSFER AND g")
print(f"bare t = {t_bare:.6f} eV")
print(f"hopping t_m0 (excited on site 1) = {hop[1, 0]:.6f} eV")
print(f"hopping t_0m (excited on site 2) = {hop[0, 1]:.6f} eV")
print(f"C_z, first order = {c_first[2]:.6f} eV")
print(f"t, numerical dressing = {t_dr:.6f} eV")
print(f"C_z, numerical dressing = {c_dr[2]:.6f} eV")
print(f"g_zz, first order = {g_zz1:.5f}")
print(f"g_zz, numerical dressing = {g_zz:.5f}")
print("COUPLINGS: J, D_z, Gamma")
for name, jj, dd, gg in (("first-order dressing", J1, D1, G1),
                         ("numerical dressing", J2, D2, G2),
                         ("full diagonalization", J3, D3, G3)):
    print(f"{name}: {jj:.6f}, {dd[2]:.6f}, {gg:.7f} eV")
print(f"full J/k_B = {J3 / K_B:.1f} K")
print(f"full D_z/k_B = {D3[2] / K_B:.2f} K")
print(f"full Gamma/k_B = {G3 / K_B:.3f} K")
print(f"full D_z/J = {D3[2] / J3:.5f}")
print(f"one-level estimate of D/J = {estimate:.5f}")
print(f"|g_zz-2|/g_zz, numerical = {abs(g_zz - 2) / g_zz:.5f}")
print(f"full Gamma/J = {G3 / J3:.6f}")
print("CHECKS OF STRUCTURE")
print(f"power of zeta in D = {power_d:.4f}")
print(f"power of zeta in Gamma = {power_g:.4f}")
print(f"general geometry, relative error = {gen_err[0]:.2e}")
print(f"same, hopping halved = {gen_err[1]:.2e}")
print(f"false triplet splitting without Gamma = {false_split:.3e} eV")
print(f"triplet splitting, full model = {true_split:.3e} eV")
print(f"classical canting angle = {np.degrees(canting):.3f} degrees")
print("TILT SCAN (numerical dressing): phi, D/J, (D/J)/(|g-2|/g)")
for deg in (0, 10, 20, 30, 40):
    x = np.radians(deg)
    ts, cs = dressed_transfer(planar_frame(-x), planar_frame(x), V, delta, zeta)
    js, ds, _ = split_coupling(coupling_formula(ts, cs, U))
    dj = np.linalg.norm(ds) / js
    print(f"{deg:2d} degrees: {dj:.5f}, {dj / (abs(g_zz - 2) / g_zz):.4f}")

# Accidentally small t: the g-shift estimate fails
v_pi_small, phi_small = 0.05, np.radians(60)
V_small = np.diag([v_sigma, v_pi_small, v_pi_small])
FS1, FS2 = planar_frame(-phi_small), planar_frame(phi_small)
t_s, c_s = dressed_transfer(FS1, FS2, V_small, delta, zeta)
J_s, D_s, _ = split_coupling(coupling_formula(t_s, c_s, U))
dj_small = np.linalg.norm(D_s) / J_s
assert dj_small > 5 * abs(g_zz - 2) / g_zz
print("SMALL-t CASE (numerical dressing)")
print(f"pi hopping = {v_pi_small:.3f} eV")
print(f"tilt = {np.degrees(phi_small):.1f} degrees")
print(f"t = {t_s:.6f} eV")
print(f"C_z = {c_s[2]:.6f} eV")
print(f"D/J = {dj_small:.4f}")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS
sigma hopping = 0.250 eV
pi hopping = -0.050 eV
tilt phi = 30.0 degrees
repulsion U = 6.00 eV
spin-orbit zeta = 0.100 eV
excitation energies = 1.00, 1.50 eV
TRANSFER AND g
bare t = 0.200000 eV
hopping t_m0 (excited on site 1) = 0.086603 eV
hopping t_0m (excited on site 2) = -0.086603 eV
C_z, first order = 0.008660 eV
t, numerical dressing = 0.198933 eV
C_z, numerical dressing = 0.008837 eV
g_zz, first order = 1.80000
g_zz, numerical dressing = 1.78983
COUPLINGS: J, D_z, Gamma
first-order dressing: 0.026617, 0.002309, 0.0001000 eV
numerical dressing: 0.026331, 0.002344, 0.0001041 eV
full diagonalization: 0.026369, 0.002359, 0.0001054 eV
full J/k_B = 306.0 K
full D_z/k_B = 27.38 K
full Gamma/k_B = 1.223 K
full D_z/J = 0.08948
one-level estimate of D/J = 0.08660
|g_zz-2|/g_zz, numerical = 0.11742
full Gamma/J = 0.003995
CHECKS OF STRUCTURE
power of zeta in D = 1.0059
power of zeta in Gamma = 2.0136
general geometry, relative error = 4.15e-04
same, hopping halved = 1.04e-04
false triplet splitting without Gamma = 5.206e-05 eV
triplet splitting, full model = 2.211e-10 eV
classical canting angle = 5.087 degrees
TILT SCAN (numerical dressing): phi, D/J, (D/J)/(|g-2|/g)
 0 degrees: 0.00000, 0.0000
10 degrees: 0.02875, 0.2449
20 degrees: 0.05823, 0.4959
30 degrees: 0.08902, 0.7581
40 degrees: 0.12126, 1.0326
SMALL-t CASE (numerical dressing)
pi hopping = 0.050 eV
tilt = 60.0 degrees
t = 0.024410 eV
C_z = 0.013388 eV
D/J = 1.5687
ALL CHECKS PASSED
```
